\section*{Question: two rate constants from a current plateau that ignores the sweep rate?}

I am working on an exercise about a model electrolyte for plating copper wiring. Nearly all the dissolved copper(II) is held in a complex $Y$, which cannot be reduced in the potential range used. It must first release a reducible form $O$, which then takes up one electron and gives a dissolved copper(I) form $R$:
\begin{equation*}
Y \underset{k_b}{\overset{k_f}{\rightleftharpoons}} O,\qquad O+e^-\rightleftharpoons R .
\end{equation*}
The released ligand is in large excess, so its constant concentration is contained in $k_b$, and both steps are first order. The electrode is a platinum disc, assumed inert, and no metal is deposited in this range.

The readings below were made up for the exercise and rounded as data are. The sweep runs towards negative potentials, and reduction current is counted positive. The plateau current $i_{pl}$ is read 200 mV beyond the half-wave potential $E_{1/2}$, the potential at which the current is half of $i_{pl}$.

\begin{center}
\begin{tabular}{ccc}
$v$ (mV/s) & $i_{pl}$ (nA) & $E_{1/2}$ (mV)\\ \hline
50 & 2090 & 50\\
100 & 2110 & 58\\
200 & 2070 & 68\\
400 & 2100 & 76
\end{tabular}
\end{center}

Also given are the temperature, 298.15 K; the disc area $A$, 0.07 cm$^2$; the total copper concentration $C$, 50 mol/m$^3$; the common diffusion coefficient $D$, 800 $\mu$m$^2$/s; and the formal potential $E^0$ of the couple $O/R$, 150 mV against the same reference electrode.

The independent standard errors are 1 mV for each $E_{1/2}$, 1 mV for $E^0$, 2\% for each current, 1\% for $A$, 1\% for $C$ and 4\% for $D$. The temperature is taken as free of error.

The plateau seems to give me one number. How do I get $K=k_f/k_b$, $k_b$ and $k_f$ from it, and how far can I trust them?

\section*{Answer}

The height of the plateau gives $K\sqrt{k_b}$, and the position of the wave gives $k_b$. Together they fix all three parameters. The position needs a numerical constant, so I derive the whole wave first.

\subsection*{1. Separating diffusion from reaction}

Take planar diffusion into a solution at rest, equal $D$ for all species, Nernstian electron transfer, and no ohmic drop or charging current. Initially $Y+O=C$, $O=KY$ and $R=0$. Write $n$ for the number of electrons (here $n=1$), and let $J=i/(nFA)$ be the flux of $O$ consumed at the electrode. Then
\begin{align*}
\partial_t Y&=D\,\partial_x^2Y-k_fY+k_bO,\\
\partial_t O&=D\,\partial_x^2O+k_fY-k_bO,
\end{align*}
with $D\,\partial_xO=J$ and $\partial_xY=0$ at $x=0$. Change variables to
\begin{equation*}
S=Y+O,\qquad W=O-KY,\qquad k=k_f+k_b .
\end{equation*}
The two equations decouple:
\begin{equation*}
\partial_tS=D\,\partial_x^2S,\qquad \partial_tW=D\,\partial_x^2W-kW .
\end{equation*}
Here $S$ carries the supply of copper, and $W$ measures the departure from chemical equilibrium. Both have the gradient $J/D$ at the surface.

Let $f=nF/(RT)$, and use the dimensionless quantities
\begin{equation*}
\tau=fvt,\qquad \lambda=\frac{k}{fv},\qquad \psi=\frac{J}{C\sqrt{Dfv}} .
\end{equation*}
Define the semi-integral
\begin{equation*}
(\mathcal I\psi)(\tau)=\frac1{\sqrt\pi}\int_{-\infty}^{\tau}\frac{\psi(\eta)}{\sqrt{\tau-\eta}}\,d\eta ,
\end{equation*}
where the sweep starts so far before the wave that the lower limit can be put at $-\infty$. The diffusion equations for $S$ and $R$ give, at the surface,
\begin{equation*}
\frac{S(0)}{C}=1-\mathcal I\psi,\qquad \frac{R(0)}{C}=\mathcal I\psi .
\end{equation*}
For $W$ the kernel has an additional factor $e^{-\lambda(\tau-\eta)}$. When $\lambda\gg1$, this kernel is short compared with the time over which $\psi$ changes, and what matters is its area,
\begin{equation*}
\int_0^\infty\frac{e^{-\lambda z}}{\sqrt{\pi z}}\,dz=\frac1{\sqrt\lambda},
\qquad\text{so}\qquad \frac{W(0)}{C}=-\frac{\psi}{\sqrt\lambda} .
\end{equation*}
Since $(1+K)O=KS+W$, the surface concentration of the reducible form obeys
\begin{equation*}
(1+K)\frac{O(0)}{C}=K(1-\mathcal I\psi)-\frac{\psi}{\sqrt\lambda} .
\end{equation*}

\subsection*{2. The plateau}

Far beyond the wave, $O(0)=0$. Put $p=K\sqrt\lambda$ and $\varphi=\psi/p$. The last equation becomes
\begin{equation}
1=\varphi+p\,\mathcal I\varphi . \tag{1}
\end{equation}
The first term is the share of the driving concentration spent on the reaction, and the second is the share spent on diffusion. Equivalently, divide by the current:
\begin{equation*}
\frac1i=\frac1{i_{pl}}+\frac1{i_d},\qquad i_d=\frac{i}{\mathcal I\psi} .
\end{equation*}
Here $i_d$ is the current that would exhaust $S$ at the surface if the recorded curve kept its shape and were scaled up. The weight of diffusion is governed by $p=K\lambda^{1/2}$.

If $p\,\mathcal I\varphi\ll1$, then $\varphi=1$. Restoring units,
\begin{equation}
i_{pl}=nFAC\,K\sqrt{D(k_f+k_b)} . \tag{2}
\end{equation}
The sweep rate has dropped out. This explains your second column, and it also shows that the heights alone cannot separate $K$ from $k$.

\subsection*{3. The position of the wave}

On the rising part, the Nernst equation gives $O(0)/R(0)=e^{f(E-E^0)}$. Insert this into the surface balance, let $p\to0$, and replace $1+K$ by 1, which uses $K\ll1$. With
\begin{equation}
u=-f(E-E^0)-\tfrac12\ln\lambda , \tag{3}
\end{equation}
the wave obeys an equation without parameters:
\begin{equation}
\varphi=1-e^{-u}\,\mathcal I\varphi . \tag{4}
\end{equation}
The variable $u$ advances at the same rate as $\tau$, so $\mathcal I$ may act on functions of $u$.

A solution is the contour integral
\begin{equation}
\varphi(u)=\frac1{2\pi i}\int_{\frac12-i\infty}^{\frac12+i\infty}\frac{\pi}{\sin\pi s}\,\sqrt{\Gamma(1+s)}\;e^{su}\,ds , \tag{5}
\end{equation}
with the branch of the root that is positive on the real axis for $s>-1$. To verify it, use $\mathcal I e^{su}=e^{su}/\sqrt s$ for $\operatorname{Re}s>0$, and $\Gamma(1+s)/s=\Gamma(s)$. After the shift $s\to s+1$, the term $e^{-u}\mathcal I\varphi$ is minus the same integral taken along $\operatorname{Re}s=-\frac12$. Therefore $\varphi+e^{-u}\mathcal I\varphi$ is the difference between two parallel paths, which equals the residue at $s=0$. That residue is 1.

This is the solution we need. Let $d$ be the difference between two solutions that decay exponentially as $u\to-\infty$. Then $e^{u}d=-\mathcal I d$. Multiply by $d$ and integrate up to any chosen $u$. The left side cannot be negative. The right side cannot be positive, because the Fourier transform of the kernel, $(i\omega)^{-1/2}$, has a positive real part. Hence $d=0$.

With $s=\frac12+iy$, equation (5) becomes a real integral:
\begin{equation*}
\varphi(u)=\int_0^\infty\frac{\operatorname{Re}\exp\!\left[(\tfrac12+iy)u+\tfrac12\ln\Gamma(\tfrac32+iy)\right]}{\cosh\pi y}\,dy .
\end{equation*}
Solving $\varphi(u_h)=\frac12$ numerically gives
\begin{equation*}
u_h=0.238 .
\end{equation*}
Put this into (3), with $k=k_b$ for $K\ll1$:
\begin{equation}
E_{1/2}=E^0-\frac{RT}{nF}\,u_h+\frac{RT}{2nF}\ln\frac{nFv}{RT\,k_b} . \tag{6}
\end{equation}
A faster sweep moves the wave to more positive potentials, and a larger $k_b$ moves it to more negative ones.

\subsection*{4. Do the readings fit the model?}

Equation (6) predicts a slope $dE_{1/2}/d\ln v=RT/(2F)$, which is 12.8 mV. Your sweep rates are equally spaced in $\ln v$, with step $L=\ln2$. Number the readings from slowest to fastest. The least-squares slope is then
\begin{equation*}
m=\frac{3(E_4-E_1)+(E_3-E_2)}{10L},\qquad \sigma_m=\frac{\sigma_E}{\sqrt5\,L} .
\end{equation*}
It comes to 12.7 mV with a standard error of 0.645 mV, so the prediction lies within one standard error. Each plateau current also lies within its own standard error of the mean. Both trends are compatible with (2) and (6).

\subsection*{5. Extracting the parameters}

Solve (6) for $k_b$. Since $\ln k_b$ is linear in $E_{1/2}$ and in $\ln v$, averaging $\ln k_b$ over the four sweeps amounts to using the mean potential $\bar E$ and the geometric mean sweep rate $\bar v$:
\begin{equation}
k_b=f\bar v\,\exp\!\left\{-2\left[u_h+f(\bar E-E^0)\right]\right\} . \tag{7}
\end{equation}
Here $\bar E$ is 63.0 mV and $\bar v$ is 141 mV/s, which gives
\begin{equation*}
k_b=2.98\ \text{ms}^{-1} .
\end{equation*}
Leaving out $u_h$ would multiply this result by $e^{2u_h}$, which is 1.61.

Next, the mean plateau current $\bar i$, 2090 nA, goes into (2):
\begin{equation}
K=\frac{\bar i}{FAC\sqrt{Dk_b}},\qquad k_f=Kk_b . \tag{8}
\end{equation}
The results are
\begin{equation*}
K=40.1\ \text{parts per million},\qquad k_f=0.120\ \text{s}^{-1} .
\end{equation*}

There is a second way to read the plateau. On it, the net release rate per volume is $k_fC\,e^{-x/\mu}$, with $\mu=\sqrt{D/k_b}$. Its integral over $x$ is $k_fC\mu$, the same flux as in (2). The current is therefore fed by a layer whose decay length $\mu$ is 0.518 $\mu$m.

\subsection*{6. Were the limits justified?}

The extracted value of $K$ is far below 1. The smallest $\lambda$ belongs to the fastest sweep and is 192. The largest $p$ belongs to the slowest sweep, because $p\propto v^{-1/2}$, and it is 0.157\%.

To estimate how much the plateau falls short of (2), keep both loss terms:
\begin{equation*}
1-\varphi=(p+e^{-u})\,\mathcal I\varphi .
\end{equation*}
Put the limiting wave (5) into the right side, at the potential where the plateau was read. For the slowest sweep the estimated shortfall is 0.590\%. This is smaller than the standard error of the mean current, 1.00\%, so I leave the current uncorrected.

\subsection*{7. How the errors carry through}

Collect the errors into two independent combinations. The first concerns the potential scale, and the second the height:
\begin{equation*}
\epsilon=f(\delta\bar E-\delta E^0),\qquad
g=\frac{\delta\bar i}{\bar i}-\frac{\delta A}{A}-\frac{\delta C}{C}-\frac{\delta D}{2D} .
\end{equation*}
Differentiating the logarithms of (7) and (8) gives, to first order,
\begin{equation}
\delta\ln k_b=-2\epsilon,\qquad
\delta\ln K=g+\epsilon,\qquad
\delta\ln k_f=g-\epsilon . \tag{9}
\end{equation}
Averaging four independent readings halves their standard error, so
\begin{equation*}
\sigma_\epsilon^2=f^2\left(\frac{\sigma_E^2}{4}+\sigma_{E^0}^2\right),\qquad
\sigma_g^2=\frac{\sigma_i^2}{4}+\sigma_A^2+\sigma_C^2+\frac{\sigma_D^2}{4},
\end{equation*}
where $\sigma_i$, $\sigma_A$, $\sigma_C$ and $\sigma_D$ are relative errors. Numerically, $\sigma_\epsilon$ is 4.35\% and $\sigma_g$ is 2.65\%. From (9),
\begin{equation*}
\sigma_{\ln k_b}=2\sigma_\epsilon,\qquad \sigma_{\ln K}=\sigma_{\ln k_f}=\sqrt{\sigma_g^2+\sigma_\epsilon^2} .
\end{equation*}

\begin{center}
\begin{tabular}{lcc}
parameter & value & relative standard error\\ \hline
$k_b$ & 2.98 ms$^{-1}$ & 8.7\%\\
$K$ & 40.1 parts per million & 5.1\%\\
$k_f$ & 0.120 s$^{-1}$ & 5.1\%
\end{tabular}
\end{center}

Three consequences follow from (9).

\textbf{The errors of $K$ and $k_b$ are linked.} The correlation coefficient of their logarithms is
\begin{equation*}
\rho=-\frac{\sigma_\epsilon}{\sqrt{\sigma_g^2+\sigma_\epsilon^2}}=-0.854 .
\end{equation*}
If the true $k_b$ is higher than the table says, the true $K$ is probably lower. The combination $K\sqrt{k_b}$ has the error $g$ alone, so the potential scale does not affect it. If you use $K$ and $k_b$ together, carry this correlation along.

\textbf{A shift of the potential scale hides well.} An error in $E^0$ leaves the slope $m$ and the plateau unchanged, so the checks of section 4 cannot reveal it. Yet one millivolt changes $k_b$ by 7.8\% to first order.

\textbf{More sweeps help little.} The term from $E^0$ is four times the term from the averaged half-wave potentials. With unlimited repetition of the sweeps, the relative error of $k_b$ would still be $2f\sigma_{E^0}$, which is 7.8\%. To improve $k_b$ substantially, determine $E^0$ better.

So the plateau does give you one number, $K\sqrt{k_b}$. The second comes from where the wave stands relative to $E^0$.